# Image hopping and k-point choice for defect levels in cubic supercells: test program

```python
# Defect band in a simple-cubic supercell (side L = N a, images R = L n, k in 2 pi/L).
# Host: sc lattice, hopping -h. Defect: on-site V. G(n;E): host Green function.
# Under test: 1/V = G(0;E)+S(k;E), S = sum_{R!=0} G(R;E) cos kR;
# E(k)-eps0 = d1+d2+..., d1 = S/g = sum t(R) cos kR, g = -G'(0;eps0),
# t(R) = G(R)/g = V phi(0) phi(R), d2 = (G''(0) d1^2/2 + S' d1)/g.
# Gamma is the band minimum; k=(1/4,1/4,1/4) cancels image shells 1-3, leaving -6 t4.
# Independent road: diagonalization of twisted supercell Hamiltonians.
import itertools as it
import numpy as np, sympy as sy, scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.special import ive
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc

HARTREE = pc['Hartree energy in eV'][0]; BOHR = pc['Bohr radius'][0]*1e10
h, a, V, Vd = 1.0, 3.0, -5.0, -4.5
rng = np.random.default_rng(1)
GAM, RP, Q = (0., 0., 0.), (.5, .5, .5), (.25, .25, .25)
STAR4 = [Q, (.25, -.25, .25), (.25, .25, -.25), (-.25, .25, .25)]
ONE, DIMER = {(0, 0, 0): V}, {(0, 0, 0): Vd, (1, 1, 0): Vd}

# Green function by Bessel quadrature on geometric panels
xg, wg = np.polynomial.legendre.leggauss(30)
ed = np.array([0.] + [0.5*2**j for j in range(11)])
tau = np.concatenate([lo+(hi-lo)*(xg+1)/2 for lo, hi in zip(ed[:-1], ed[1:])])
wt = np.concatenate([(hi-lo)*wg/2 for lo, hi in zip(ed[:-1], ed[1:])])
IV = ive(np.arange(101)[:, None], 2*h*tau[None, :])
def wE(E, order): return wt*np.exp((E+6*h)*tau)*tau**order
def G(n, E, order=0):
    return -np.sum(wE(E, order)*IV[abs(n[0])]*IV[abs(n[1])]*IV[abs(n[2])])
def S(N, k, E, order=0):
    m = np.arange(1, 100//N+1); p = 1.0
    for ki in k: p = p*(IV[0]+2*np.cos(2*np.pi*m*ki) @ IV[m*N])
    return -np.sum(wE(E, order)*(p-IV[0]**3))

def ham(N, k, defects):
    T = []
    for ki in k:
        u = np.diag(np.ones(N-1, complex), 1); u[N-1, 0] = np.exp(2j*np.pi*ki)
        T.append(sp.csr_matrix(u+u.conj().T))
    I = sp.identity(N, format='csr'); K = sp.kron
    d = np.zeros(N**3)
    for (x, y, z), v in defects.items(): d[(x*N+y)*N+z] = v
    H = (-h*(K(K(T[0], I), I)+K(K(I, T[1]), I)+K(K(I, I), T[2]))+sp.diags(d)).tocsr()
    return H.real if abs(H.imag).max() < 1e-14 else H
def spec(N, k, df): return np.linalg.eigvalsh(ham(N, k, df).toarray())
def low(N, k, df, vec=False):
    if N <= 6: return spec(N, k, df)[0]
    H = ham(N, k, df); v0 = (1+rng.random(N**3)).astype(H.dtype)
    w, v = eigsh(H, k=1, which='SA', v0=v0, tol=0)
    return (w[0], v[:, 0]) if vec else w[0]

O = (0, 0, 0)
eps0 = brentq(lambda E: G(O, E)-1/V, -8, -6.1, xtol=1e-14)
g, G2 = -G(O, eps0, 1), G(O, eps0, 2)
Delta = -6*h-eps0; ka = np.arccosh(1+Delta/(2*h))
def t(N, n): return G([N*i for i in n], eps0)/g
def d1(N, k): return S(N, k, eps0)/g
def d2(N, k): return (G2*d1(N, k)**2/2+S(N, k, eps0, 1)*d1(N, k))/g
def sh(N, k): return low(N, k, ONE)-eps0

# Green function against a k-space sum; decay constant
c = np.cos(2*np.pi*np.arange(48)/48)
Gk = np.fft.ifftn(1/(eps0+2*h*(c[:, None, None]+c[None, :, None]+c[None, None, :]))).real
for n in [O, (1, 1, 0), (6, 0, 0), (6, 6, 0), (6, 6, 6)]:
    assert abs(Gk[n]-G(n, eps0)) < 1e-10 and G(n, eps0) < 0
assert abs(np.log(30*G((30, 0, 0), eps0)/(31*G((31, 0, 0), eps0)))/ka-1) < 0.01
# isolated level, norm and t = V phi(0) phi(R) from a large cell; its side is chosen so
# that the tails of its own images at site (6,6,6) are a few 1e-5 of the amplitude there
NB = 32
Eb, phi = low(NB, GAM, ONE, True)
assert abs(Eb-eps0) < 3e-7 and abs(V**2*phi[0]**2*g-1) < 1e-4
ratio = [V*phi[0]*phi[(6*n[0]*NB+6*n[1])*NB+6*n[2]]/t(6, n) for n in [(1, 0, 0), (1, 1, 0), (1, 1, 1)]]
for r in ratio:
    assert abs(r-1) < 2e-4
# folding identity and exact secular equation
for N in (5, 6):
    for k in [GAM, RP, Q, tuple(rng.random(3))]:
        cs = [np.cos(2*np.pi*(ki+np.arange(N))/N) for ki in k]
        fold = np.mean(1/(eps0+2*h*(cs[0][:, None, None]+cs[1][None, :, None]+cs[2][None, None, :])))
        assert abs(fold-G(O, eps0)-S(N, k, eps0)) < 1e-10
        Es = brentq(lambda E: G(O, E)+S(N, k, E)-1/V, -8, -6.1, xtol=1e-14)
        assert abs(Es-low(N, k, ONE)) < 1e-9
# first and second order
s10G, s10R, s10Q, s8G, s8Q = sh(10, GAM), sh(10, RP), sh(10, Q), sh(8, GAM), sh(8, Q)
for s, k in [(s10G, GAM), (s10R, RP)]:
    assert abs(s-d1(10, k)) < 0.03*abs(s) and abs(s-d1(10, k)-d2(10, k)) < 0.1*abs(d2(10, k))
pair1 = 12*t(10, (1, 1, 0))+6*t(10, (2, 0, 0))+24*t(10, (2, 1, 1))
assert abs((s10G+s10R)/2-pair1-(d2(10, GAM)+d2(10, RP))/2) < 0.02*abs(pair1)
# star sums by enumeration
vecs = list(it.product(range(-3, 4), repeat=3))
SH = [(0, 0, 1), (0, 1, 1), (1, 1, 1), (0, 0, 2)]
def star(k, m): return sum(np.cos(2*np.pi*np.dot(k, n)) for n in vecs if tuple(sorted(map(abs, n))) == m)
for _ in range(5):
    k = rng.random(3); x, y, z = np.cos(2*np.pi*k); A = [star(k, m) for m in SH]
    assert np.allclose(A, [2*(x+y+z), 4*(x*y+y*z+z*x), 8*x*y*z, A[0]**2-2*A[1]-6])
AG, AQ = [star(GAM, m) for m in SH], [star(Q, m) for m in SH]
assert np.allclose(AQ, [0, 0, 0, -6]) and np.allclose(AG, [6, 12, 8, 6])
X, Y, Z = sy.symbols('X Y Z')
gb = sy.groebner([X+Y+Z, X*Y+Y*Z+Z*X, X*Y*Z], X, Y, Z, order='lex')
assert all(gb.reduce(u**3)[1] == 0 for u in (X, Y, Z))
for n in vecs:
    W = lambda ks: np.mean([np.cos(2*np.pi*np.dot(k, n)) for k in ks])
    even = all(i % 2 == 0 for i in n)
    assert abs(W(STAR4)-((-1)**((sum(n)//2) % 2) if even else 0)) < 1e-12
    assert abs(W([GAM, RP])-(sum(n) % 2 == 0)) < 1e-12
# Gamma is the minimum of the lowest band, also for random on-site potentials
rnd = {n: v for n, v in zip(it.product(range(4), repeat=3), rng.normal(0, 3, 64))}
for N, df in [(6, ONE), (5, DIMER), (4, rnd)]:
    E0 = low(N, GAM, df)
    for _ in range(12):
        k = rng.random(3)-0.5; Ek = low(N, k, df)
        assert Ek > E0 and abs(Ek-low(N, -k, df)) < 1e-11
# repulsive mirror: level above the band
REP = {O: -V}; mir = {}
for N in (5, 6):
    top = spec(N, RP if N % 2 else GAM, REP)[-1]
    for _ in range(6):
        k = rng.random(3); Ek = spec(N, k, REP)[-1]
        assert Ek < top and abs(Ek+low(N, k+N*0.5, ONE)) < 1e-11
    mir[N] = spec(N, GAM, REP)[-1]+eps0
assert mir[5] < 0 < mir[6]
# folding of spectra: 8 k-points of the 3-cell = one k-point of the 6-cell with 8 defects
eight = {n: V for n in it.product((0, 3), repeat=3)}
for vals, kbig in [((.25, -.25), RP), ((0., .5), GAM)]:
    un = np.sort(np.concatenate([spec(3, k, ONE) for k in it.product(vals, repeat=3)]))
    assert np.allclose(un, spec(6, kbig, eight), atol=1e-10)
# quarter point and decay rates
N = 6; sG, sR, sQ = sh(N, GAM), sh(N, RP), sh(N, Q)
ts = [t(N, m) for m in SH]
assert abs(sQ/d1(N, Q)-1) < 0.01 and abs(sQ/(-6*ts[3])-1) < 0.15
rG = (np.log(s8G/s10G)-np.log(10/8))/2; rQ = (np.log(s8Q/s10Q)-np.log(10/8))/2
assert abs(rG/ka-1) < 0.12 and abs(rQ/(2*ka)-1) < 0.05
# zone average
img = [n for n in it.product(range(-2, 3), repeat=3) if n != O]
def zone_num(N): return np.mean([sh(N, k) for k in it.product((.125, .375), repeat=3)])
def zone_form(N):
    Gs = np.array([G([N*i for i in n], eps0) for n in img])
    Gp = np.array([G([N*i for i in n], eps0, 1) for n in img])
    return (G2*np.sum(Gs**2)/(2*g*g)+np.sum(Gs*Gp)/g)/g
zn8 = zone_num(8)
assert abs(zn8/zone_form(8)-1) < 0.05
mesh = np.mean([sh(N, k) for k in it.product((0., .5), repeat=3)])
mesh8 = np.mean([sh(8, k) for k in it.product((0., .5), repeat=3)])
mesh8f = 6*t(8, (2, 0, 0))+np.mean([d2(8, k) for k in it.product((0., .5), repeat=3)])
assert abs(mesh8/mesh8f-1) < 0.1
# low-symmetry dimer
D = np.array([1, 1, 0])
ed0 = brentq(lambda E: G(O, E)+G(D, E)-1/Vd, -8, -6.1, xtol=1e-14)
gd = -2*(G(O, ed0, 1)+G(D, ed0, 1))
def td(N, n):
    R = N*np.array(n); return (2*G(R, ed0)+G(R+D, ed0)+G(R-D, ed0))/gd
dm12 = [low(12, k, DIMER)-ed0 for k in STAR4]
split = 2*(td(12, (1, -1, 0))-td(12, (1, 1, 0)))
for k, s in zip(STAR4, dm12):
    assert abs(s-sum(td(12, n)*np.cos(2*np.pi*np.dot(k, n)) for n in img)) < 0.05*abs(split)
assert abs((dm12[0]-dm12[1])/(2*split)-1) < 0.05 and abs(np.mean(dm12)) < 0.25*abs(split)
dm6 = [low(6, k, DIMER)-ed0 for k in STAR4]

m = 1e3
print(f"h = {h:.1f} eV, a = {a:.1f} angstrom, V = {V:.1f} eV")
print(f"N = {N}, sites = {N**3}, L = {N*a:.1f} angstrom = {N*a/BOHR:.2f} bohr")
print(f"eps0 = {eps0:.6f} eV, Delta = {Delta:.6f} eV")
print(f"kappa*a = {ka:.5f}, kappa = {ka/a:.5f} 1/angstrom, 1/kappa = {a/ka:.3f} angstrom")
print(f"kappa*L = {ka*N:.4f}, exp(-kappa L) = {np.exp(-ka*N):.5f}")
print(f"g = {g:.6f} 1/eV^2, G''(0) = {G2:.6f} 1/eV^3, phi(0)^2 = {phi[0]**2:.5f}")
print(f"V phi(0) phi(R)/t from {NB}^3 cell, shells 1-3: {ratio[0]:.6f} {ratio[1]:.6f} {ratio[2]:.6f}")
for j, (mm, tj) in enumerate(zip(SH, ts), 1):
    print(f"shell {j}: G = {tj*g:.4e} 1/eV, t = {tj*m:.4f} meV")
    print(f"shell {j}: A(Gamma) = {AG[j-1]:.0f}, A*t = {AG[j-1]*tj*m:.3f} meV, A(1/4) = {int(round(AQ[j-1]))}")
print(f"Gamma: four-shell sum = {np.dot(AG, ts)*m:.3f} meV, d1 = {d1(N, GAM)*m:.3f} meV")
print(f"Gamma: S = {S(N, GAM, eps0):.4e} 1/eV, S' = {S(N, GAM, eps0, 1):.4e} 1/eV^2")
print(f"Gamma: d2 = {d2(N, GAM)*m:.3f} meV, d1+d2 = {(d1(N, GAM)+d2(N, GAM))*m:.3f} meV")
print(f"Gamma: diagonalized shift = {sG*m:.3f} meV = {sG/HARTREE:.4e} hartree")
print(f"(1/2,1/2,1/2): d1 = {d1(N, RP)*m:.3f} meV, diagonalized = {sR*m:.3f} meV")
print(f"E(1/2,1/2,1/2)-E(Gamma) = {(sR-sG)*m:.3f} meV")
print(f"1/4 point: -6 t4 = {-6*ts[3]*m:.4f} meV, d1 = {d1(N, Q)*m:.4f} meV")
print(f"1/4 point: diagonalized shift = {sQ*m:.4f} meV = {sQ/HARTREE:.4e} hartree")
print(f"|Gamma shift / quarter shift| = {abs(sG/sQ):.1f}")
print(f"pair Gamma+(1/2,1/2,1/2): 12 t2 = {12*ts[1]*m:.3f} meV, diagonalized = {(sG+sR)/2*m:.3f} meV")
print(f"Gamma-centred 2x2x2: 6 t4 = {6*ts[3]*m:.4f} meV, diagonalized = {mesh*m:.4f} meV")
print(f"zone average N=6: formula = {zone_form(6)*m:.4f} meV, diagonalized = {zone_num(6)*m:.4f} meV")
print(f"zone average N=8: formula = {zone_form(8)*m:.5f} meV, diagonalized = {zn8*m:.5f} meV")
for M, u, v in [(4, sh(4, GAM), sh(4, Q)), (8, s8G, s8Q), (10, s10G, s10Q)]:
    print(f"N = {M}, L = {M*a:.0f} angstrom: Gamma {u*m:.3f} meV, 1/4 point {v*m:.5f} meV")
print(f"N=10 Gamma: d1 = {d1(10, GAM)*m:.5f} meV, d2 = {d2(10, GAM)*m:.5f} meV, diag = {s10G*m:.5f} meV")
print(f"decay rate N=8->10: Gamma {rG/a:.4f} 1/angstrom (kappa {ka/a:.4f})")
print(f"decay rate N=8->10: 1/4 point {rQ/a:.4f} 1/angstrom (2 kappa {2*ka/a:.4f})")
print(f"V = {-V:+.1f} eV, level {-eps0:.6f} eV: Gamma shift N=5 {mir[5]*m:.3f} meV, N=6 {mir[6]*m:.3f} meV")
print(f"dimer: V = {Vd:.1f} eV per site, eps0 = {ed0:.6f} eV")
print(f"dimer N=6: t(1,1,0) = {td(6, (1, 1, 0))*m:.4f} meV, t(1,-1,0) = {td(6, (1, -1, 0))*m:.4f} meV")
print(f"dimer N=6: (+++) {dm6[0]*m:.4f} meV, (+-+) {dm6[1]*m:.4f} meV, mean of 4 {np.mean(dm6)*m:.4f} meV")
print(f"dimer N=12: 2[t(1,-1,0)-t(1,1,0)] = {split*m:.4e} meV")
print(f"dimer N=12: (+++) {dm12[0]*m:.4e} meV, (+-+) {dm12[1]*m:.4e} meV, mean {np.mean(dm12)*m:.4e} meV")
print("no test failed")
```

It prints:

```
h = 1.0 eV, a = 3.0 angstrom, V = -5.0 eV
N = 6, sites = 216, L = 18.0 angstrom = 34.02 bohr
eps0 = -6.400791 eV, Delta = 0.400791 eV
kappa*a = 0.62296, kappa = 0.20765 1/angstrom, 1/kappa = 4.816 angstrom
kappa*L = 3.7377, exp(-kappa L) = 0.02381
g = 0.065726 1/eV^2, G''(0) = -0.088882 1/eV^3, phi(0)^2 = 0.60859
V phi(0) phi(R)/t from 32^3 cell, shells 1-3: 1.000001 1.000008 1.000032
shell 1: G = -3.2958e-04 1/eV, t = -5.0145 meV
shell 1: A(Gamma) = 6, A*t = -30.087 meV, A(1/4) = 0
shell 2: G = -4.3268e-05 1/eV, t = -0.6583 meV
shell 2: A(Gamma) = 12, A*t = -7.900 meV, A(1/4) = 0
shell 3: G = -1.0216e-05 1/eV, t = -0.1554 meV
shell 3: A(Gamma) = 8, A*t = -1.243 meV, A(1/4) = 0
shell 4: G = -3.8221e-06 1/eV, t = -0.0582 meV
shell 4: A(Gamma) = 6, A*t = -0.349 meV, A(1/4) = -6
Gamma: four-shell sum = -39.579 meV, d1 = -40.300 meV
Gamma: S = -2.6488e-03 1/eV, S' = -1.3679e-02 1/eV^2
Gamma: d2 = 7.289 meV, d1+d2 = -33.011 meV
Gamma: diagonalized shift = -34.648 meV = -1.2733e-03 hartree
(1/2,1/2,1/2): d1 = 23.369 meV, diagonalized = 25.403 meV
E(1/2,1/2,1/2)-E(Gamma) = 60.051 meV
1/4 point: -6 t4 = 0.3489 meV, d1 = 0.3306 meV
1/4 point: diagonalized shift = 0.3315 meV = 1.2181e-05 hartree
|Gamma shift / quarter shift| = 104.5
pair Gamma+(1/2,1/2,1/2): 12 t2 = -7.900 meV, diagonalized = -4.622 meV
Gamma-centred 2x2x2: 6 t4 = -0.3489 meV, diagonalized = 0.8305 meV
zone average N=6: formula = 0.6041 meV, diagonalized = 0.5720 meV
zone average N=8: formula = 0.03692 meV, diagonalized = 0.03653 meV
N = 4, L = 12 angstrom: Gamma -171.594 meV, 1/4 point 5.64611 meV
N = 8, L = 24 angstrom: Gamma -7.247 meV, 1/4 point 0.02115 meV
N = 10, L = 30 angstrom: Gamma -1.592 meV, 1/4 point 0.00141 meV
N=10 Gamma: d1 = -1.60991 meV, d2 = 0.01859 meV, diag = -1.59165 meV
decay rate N=8->10: Gamma 0.2154 1/angstrom (kappa 0.2077)
decay rate N=8->10: 1/4 point 0.4137 1/angstrom (2 kappa 0.4153)
V = +5.0 eV, level 6.400791 eV: Gamma shift N=5 -57.078 meV, N=6 34.648 meV
dimer: V = -4.5 eV per site, eps0 = -6.391441 eV
dimer N=6: t(1,1,0) = -1.2959 meV, t(1,-1,0) = -0.9527 meV
dimer N=6: (+++) 0.9321 meV, (+-+) -0.1439 meV, mean of 4 0.3941 meV
dimer N=12: 2[t(1,-1,0)-t(1,1,0)] = 1.3786e-03 meV
dimer N=12: (+++) 1.5153e-03 meV, (+-+) -1.2045e-03 meV, mean 1.5541e-04 meV
no test failed
```
